Dear colleague,

Two charged planes are enough to reproduce the flat-band shift of your oxide with Ag⁺ spread uniformly through it, and they show why each ion counts in proportion to its distance from the gate.

**Premises.** The gate is at $x=0$ and the semiconductor at $x=L$. The layers are planar, and the oxide has a uniform permittivity $\varepsilon$. The ions stay in place during the measurement, and neither the work functions nor any other charge in the oxide or at its interfaces changes when they are added. Let $\Delta V_{FB}$ be the flat-band gate voltage with ions minus that without, and $E(x)$ the corresponding change in field, positive towards the semiconductor. The semiconductor is field-free at flat band in both cases, so $E=0$ at $x=L$, and

$$\Delta V_{FB}=\int_0^L E\,dx .$$

**Two planes.** Put charges per area $\sigma_1$ at $x_1$ and $\sigma_2$ at $x_2>x_1$. Gauss's law, followed from the semiconductor back to the gate, gives $E=0$ beyond $x_2$, $E=-\sigma_2/\varepsilon$ between the planes and $E=-(\sigma_1+\sigma_2)/\varepsilon$ next to the gate. Hence

$$\Delta V_{FB}=-\frac{(\sigma_1+\sigma_2)x_1+\sigma_2(x_2-x_1)}{\varepsilon}=-\frac{\sigma_1x_1+\sigma_2x_2}{\varepsilon}.$$

**Your uniform film.** An ion density $n$ gives the charge density $\rho=en$ and the total charge per area $\sigma=enL$. Collapse each half of the film onto its own mid-plane: $\sigma_1=\sigma_2=\sigma/2$, $x_1=L/4$, $x_2=3L/4$. Then

$$\Delta V_{FB}=-\frac{\sigma L}{2\varepsilon}=-\frac{enL^2}{2\varepsilon}.$$

Take a model oxide with $L=$ 50 nm, $n=$ 10¹⁷ cm⁻³ and an assumed relative permittivity of 4.0:

| Region | Field (V/nm) | Contribution to $\Delta V_{FB}$ (V) |
|---|---:|---:|
| $0$ to $L/4$ | −0.0226 | −0.283 |
| $L/4$ to $3L/4$ | −0.0113 | −0.283 |
| $3L/4$ to $L$ | 0 | 0 |

The sum is $\Delta V_{FB}=$ −0.565 V.

**General statement.** For any integrable profile $\rho(x)$, Gauss's law with $E(L)=0$ gives

$$E(x)=-\frac1\varepsilon\int_x^L\rho(x')\,dx'.$$

Integrate this over $x$ and exchange the order of integration. The charge at $x'$ contributes to the field at every $x$ between $0$ and $x'$, so it acquires the weight $x'$:

$$\boxed{\Delta V_{FB}=-\frac1\varepsilon\int_0^L x\,\rho(x)\,dx}$$

Two planes turn the integral into $\sigma_1x_1+\sigma_2x_2$, which is the result found above. A constant $\rho=en$ gives $enL^2/2$, so the continuous film has a shift of −0.565 V. The agreement with the two planes is exact, because collapsing each half onto its mid-plane preserves its first moment.

**What this means for your measurement.** Write the integral as $\sigma\bar x$, where $\bar x$ is the mean distance of the ions from the gate. One flat-band shift then determines the product $\sigma\bar x$, but not the dose and the position separately. If all the ions in the model oxide drifted to the semiconductor side of the film, $\bar x$ would rise from $L/2$ to $L$ and the shift would double to −1.13 V at unchanged dose. If they all gathered at the gate, the shift would vanish.